How differential contraction under metal gates can create unintended silicon dots

**Question.** A silicon device carries metal gates on its oxide. All gates are held at one potential, yet after cooling an electron can be caught at a place where no dot was designed. How can the contraction of the metal do this, and how deep a well can it make?

**Answer.**

**What has to be explained**

A dot needs a lateral minimum of the conduction-band edge, and it needs electrons. Strain can supply the minimum. The electrons must come from elsewhere, for instance from a vertical field common to the whole device. A long gate also confines across its width alone, so the channel must be narrow along the gate for the well to become a dot.

Let x run across the gate, y along it, and z down into (001) silicon, with x along [100]. The gate is long, so the strain does not depend on y (plane strain). Elasticity is linear, the stack is free of stress at 300 K, and tensile stress is positive. Strains are measured from silicon that has cooled freely, because its own uniform contraction moves the band edge equally everywhere.

**Why the metal pulls**

Heat a solid at fixed volume V and its vibrations, of thermal energy U, exert a pressure γU/V, where γ is the Grüneisen parameter, taken here as one mean value. If the solid may expand, its volume grows by the fraction γU/(BV), with B the bulk modulus, and its length by a third of that. Cooling to near 0 K removes this expansion:

ΔL/L = γU/(3BV).

For aluminium take the rough values γ = 2.2, B = 76 GPa, a molar volume of 10 cm³ and a Debye temperature of 400 K. With the Debye energy at 300 K this gives 4.24×10⁻³, close to the rough value 4.1×10⁻³ used below. Silicon contracts by roughly 0.2×10⁻³. The mismatch is

e = 4.1×10⁻³ − 0.2×10⁻³ = 3.9×10⁻³.

A free gate would have the strain −e in every direction. Bonded to the device it has some other strain ε, so its elastic strain is ε + e along each axis. For an isotropic metal of bulk modulus K, Hooke's law then gives

σ_ij = (stress due to ε)_ij + 3K e δ_ij.

The gate is in tension and pulls the surface below it inward.

**Why the gate needs edges**

Suppose first that the metal covers everything. It is stretched uniformly in the plane. Its top is free, so σ_zz = σ_xz = 0 there, and a uniform stress keeps these values down to the interface. The metal therefore exerts no traction on a thick, flat substrate, and the band edge stays flat.

The same reasoning covers a uniform oxide whose contraction differs from that of silicon, even below a patterned gate. The oxide carries an in-plane stress and changes its thickness, which moves the gate up or down rigidly. In finite-element tests of both cases the lateral change of the band edge was zero to rounding.

At a gate edge the tension must end, and it can end only by passing into the layers below. Cut the gate and oxide at x = 0 and consider the half with x > 0. Let N be the tension per unit length across the cut, and h the height above the silicon at which its resultant acts. The silicon acts on this half with the stresses σ_xz and σ_zz. If the tension left in the distant oxide is neglected, the balance of horizontal force, vertical force and moment reads

∫₀^∞ σ_xz dx = N,
∫₀^∞ σ_zz dx = 0,
∫₀^∞ x σ_zz dx = N h.

No vertical force acts on the cut itself, by symmetry. The first line is the inward pull. The other two say that the normal stress has zero sum but a positive first moment: on balance it is tensile farther out and compressive nearer the middle. The gate pulls from above the surface, so it lifts at its edges and presses down at its centre. This second action will decide the sign of the result.

**How silicon answers**

Consider one Fourier component of the surface stresses,

σ_zz = P cos kx, σ_xz = S sin kx at z = 0.

Equilibrium is satisfied by a stress function φ = f(z) cos kx with

σ_xx = ∂²φ/∂z² = f″ cos kx,
σ_zz = ∂²φ/∂x² = −k² f cos kx,
σ_xz = −∂²φ/∂x∂z = k f′ sin kx.

Hooke's law in plane strain is

ε_xx = s11 σ_xx + s13 σ_zz,
ε_zz = s13 σ_xx + s33 σ_zz,
2ε_xz = s55 σ_xz.

The strains must come from a displacement, which requires ∂²ε_xx/∂z² + ∂²ε_zz/∂x² = ∂²(2ε_xz)/∂x∂z. Inserting the stresses gives

s11 f⁗ − (2s13 + s55) k² f″ + s33 k⁴ f = 0.

The trial function exp(−βkz) solves this if

s11 β⁴ − (2s13 + s55) β² + s33 = 0.

Let β₁ and β₂ be the two roots that decay into the silicon. The sum and product of the roots β² give β₁² + β₂² = (2s13 + s55)/s11 and p ≡ β₁β₂ = √(s33/s11). Hence b ≡ β₁ + β₂ obeys

b² = (2s13 + s55)/s11 + 2√(s33/s11).

Write f = A exp(−β₁kz) + B exp(−β₂kz). The surface values are

P = −k²(A + B),
S = −k²(β₁A + β₂B).

Each root satisfies β² = bβ − p, so

f″(0) = k²(β₁²A + β₂²B)
= k²b(β₁A + β₂B) − k²p(A + B)
= −bS + pP.

The surface strain is s11 f″(0) + s13 P times cos kx:

ε_xx = [−b s11 S + (√(s11 s33) + s13) P] cos kx.

For silicon with x along [100], inverting the plane-strain stiffness gives s11 = s33 = C11/(C11² − C12²), s13 = −C12/(C11² − C12²) and s55 = 1/C44. The bracket multiplying P becomes 1/(C11 + C12). With C11, C12, C44 = 166, 64, 80 GPa, s11 = 0.00708 GPa⁻¹ and b = 1.73.

**From strain to band edge**

The electrons are taken to occupy the two valleys along z. To first order the shift of such a valley is linear in strain. Shear strains cannot enter, since a reflection that leaves the valley in place reverses their sign. The fourfold symmetry about z leaves two independent terms, written with two deformation potentials:

ΔE = Ξd(ε_xx + ε_yy + ε_zz) + Ξu ε_zz.

Here ε_yy = 0. From σ_zz = C12 ε_xx + C11 ε_zz,

ε_zz = (σ_zz − C12 ε_xx)/C11.

Substitution gives

ΔE = c_x ε_xx + c_z σ_zz,
c_x = Ξd − (Ξd + Ξu) C12/C11,
c_z = (Ξd + Ξu)/C11.

With the rough values Ξd = 1.1 eV and Ξu = 10.5 eV,

c_x = 1.1 − 11.6 × 64/166 = −3.37 eV,
c_z = 11.6 eV/166 GPa = 69.9 meV/GPa.

In-plane compression (ε_xx < 0) raises the band edge, since silicon squeezed sideways bulges along z. Pressure from above (σ_zz < 0) lowers it. Below the centre of a gate both are present, and they compete. The words "the metal contracts" therefore do not yet tell whether the gate covers a well or a barrier.

Joining the last two results gives the surface response to one Fourier component:

ΔE = {−c_x b s11 S + [c_z + c_x/(C11 + C12)] P} cos kx
= {(41 meV/GPa) S + (55 meV/GPa) P} cos kx.

For a component with S > 0 and P < 0, the middle of the gate is lowered if |P| exceeds about 0.75 S.

**A limiting case: concentrated edge forces**

Let the whole pull act at the edges x = ±a, so that σ_xz = N[δ(x − a) − δ(x + a)]. This equals (2N/π)∫₀^∞ sin ka sin kx dk. Each component gives −b s11 times its amplitude times cos kx, and

∫₀^∞ sin ka cos kx dk = ½[1/(a + x) + 1/(a − x)] = a/(a² − x²),

understood as the limit of a smoothly cut-off integral. Thus

ε_xx = −(2 b s11 N/π) a/(a² − x²).

Silicon is compressed between the edges and stretched outside. At the centre the strain falls as 1/a when N stays bounded, so a very wide gate leaves features near its edges and a nearly flat band in between. The formula fails near x = ±a, where a real gate spreads its force over a finite length.

**The worked example**

An aluminium gate 60 nm wide and 40 nm thick lies on 10 nm of SiO₂ and is cooled from 300 K to 1 K. The stresses follow from a finite-element solution of gate, oxide and silicon.

A common vertical field of 0.1 MV/cm, idealised as uniform along x, holds the electrons at the interface. It exerts a force F = 10 meV/nm and gives a mean depth of 2.50 nm, where the band edge is evaluated. For a linear potential the virial theorem gives 2⟨T⟩ = F⟨z⟩, so the vertical energy is ⟨T⟩ + F⟨z⟩ = 1.5 F⟨z⟩ = 37.5 meV. This energy scales as (mass)^(−1/3). The x and y valleys have the vertical mass 0.19 instead of 0.92 electron masses and lie higher by 37.5 × [(0.92/0.19)^(1/3) − 1] ≈ 26 meV. Strain splits the x and z valleys by at most 5.7 meV. It splits the y and z valleys by Ξu ε_zz, since ε_yy = 0, and this is at most 3.9 meV in size at the points listed below. The z valleys therefore remain lowest.

The tension across the middle of gate and oxide is N = 1.36 N/m, and the pull found on half of the silicon surface is 1.35 N/m, as force balance demands. A blanket film would carry Ee/(1 − ν) = 70 GPa × 0.0039/0.65 = 0.42 GPa, or 17 N/m over 40 nm. The narrow gate has thus relaxed most of its tension across x. What remains gives:

x (nm): ε_xx (10⁻⁴), σ_zz (MPa), ΔE (meV)
0: −5.47, −58.4, −2.24
20: −2.39, −22.4, −0.76
30: −1.72, +50.4, +4.10
40: +1.17, +34.8, +2.04
60: +1.41, +4.4, −0.17
120: +0.35, +0.1, −0.11

At the centre the two contributions are

c_x ε_xx = (−3370 meV)(−5.47×10⁻⁴) = +1.84 meV,
c_z σ_zz = (69.9 meV/GPa)(−0.0584 GPa) = −4.08 meV,

with the sum −2.24 meV. The downward pressure wins and the gate covers a well. At the edge, x = 30 nm, the lifting stress contributes +3.52 meV and the remaining compression +0.58 meV, which makes a barrier. So the metal makes both the well and its walls.

The edge-force formula holds at the silicon surface, so it must be compared with the strain there. At the centre of the surface the finite-element strain is −7.0×10⁻⁴, larger in size than at the depth of the electron, and σ_zz is −54 MPa. The formula gives −3.5×10⁻⁴, and the local term σ_zz/(C11 + C12) adds −2.4×10⁻⁴. The total of −5.9×10⁻⁴ has the right order but is about 16% too small in size. At 120 nm, where the small difference in depth hardly matters, the formula gives 0.23×10⁻⁴ instead of 0.35×10⁻⁴; the main reason is that the oxide carries more than half of the pull beyond the gate edge before passing it to the silicon. The finite cell and mesh of the model together also add about 0.03×10⁻⁴ to the computed value there.

The barrier tops lie at 4.33 meV, near x = ±31.5 nm, and the well is 6.58 meV deep from its bottom to these tops. The bottom is nearly flat; its lowest points, a symmetric pair near ±5.5 nm, do not differ from the centre at the digits given.

**Does the well hold an electron?**

The lateral state obeys

−(ħ²/2m_t) ψ″ + ΔE(x) ψ = Eψ, m_t = 0.19 electron masses.

With the potential held at 4.33 meV beyond the barrier tops, the lowest level is at −1.51 meV. The zero-point energy is thus about 0.7 meV, and the level lies 5.85 meV below the tops.

The real band edge falls again outside the barriers, so the cost of removing the electron altogether is smaller. The listed values outside go no lower than −0.20 meV, which leaves about 1.3 meV. At 1 K, kT = 0.086 meV, and 1.3 meV is some 15 kT. Within 200 nm of the gate centre the lowest level meets no region outside the well into which it could tunnel. Two more levels lie below the barrier tops; any of them that lies above the outer band edge can leak through the barriers.

**How far the result can be trusted**

Within the model the numerical errors are small. Doubling the element size from 1 to 2 nm changed the profile by at most 2.1% of its full range. The last digit of the energies is not converged: with a finer mesh and a much larger cell the depth becomes 6.56 meV, the centre −2.22 meV and the lowest level −1.49 meV. Averaging the band edge over the vertical state, instead of taking it at the mean depth, gives 6.53, −2.20 and −1.47 meV. The harmonic response formula was tested on eight wavelengths from 800 to 100 nm and agreed within 0.3% of the summed magnitudes of its two terms. The local band-edge formula agreed within 0.4% of the range of ΔE at the surface.

The largest doubt concerns Ξd, which is poorly known. From the strains at the centre, ε_zz = (−0.0584 + 64 × 5.47×10⁻⁴)/166 = −1.41×10⁻⁴, and the trace is −6.88×10⁻⁴. Hence ΔE(0) vanishes at

Ξd = −Ξu × 1.41/6.88 ≈ −2.2 eV.

Below this value the band edge under the gate centre lies above that of distant silicon. For Ξd = −6 eV, c_x = −7.73 eV and c_z = 27 meV/GPa, and ΔE(0) = +2.65 meV. Dips 1.5 meV deep remain under the gate near |x| = 19.5 nm, but their bottoms lie above the outer band edge. At x = 50 nm, where ε_xx = 1.78×10⁻⁴ and σ_zz = 11.4 MPa, the shift is −1.38 + 0.31 = −1.07 meV, so electrons would rather collect beside the gate. That strain modulates the band edge by some meV survives this change; the place of the dot does not.

Geometry matters too. With 4 nm of oxide instead of 10 nm, the centre lies only about 0.6 meV below distant silicon, and the lowest level lies above the lowest band edge outside the barriers. Under a gate 300 nm wide, the centre even lies above distant silicon. Moderate changes of gate width keep the well. With 10 nm of oxide, the centres of gates 40, 60 and 100 nm wide lie 2.9, 2.2 and 1.8 meV below distant silicon, and the lowest level stays below the band edge outside the barriers. On the 2 nm mesh, with all else fixed, gates 40, 60 and 100 nm wide give depths of 5.8, 6.5 and 8.7 meV; converged in mesh and cell these become 5.8, 6.6 and 8.9 meV. Turning x from [100] to [110] changes 6.5 to 6.7 meV.

**Beside a real device**

Aluminium gates some tens of nm wide on about 10 nm of oxide are a familiar form of silicon quantum-dot device, and the example lies in that regime. Real metal may yield. The mean von Mises stress in the model gate is 282 MPa, close to Ee = 273 MPa for a long gate held along y and free across x. Against a rough, cautious yield stress of 200 MPa, scaling all stresses down would reduce the well from 6.6 to about 4.7 meV. This is only a crude estimate, since yielding does not reduce all stresses in the same proportion. A calculation with ideal plastic flow at 200 MPa, without hardening, leaves a well of about 5.3 meV. Stress left by deposition or annealing breaks the assumption of a stress-free start and adds to the mismatch or subtracts from it. Neighbouring gates add strain fields of their own.

Equal gate voltages also do not guarantee a flat electrostatic potential. One cause is the gaps between gates, where no metal fixes the potential. Take a row of 60 nm gates at one potential, with a mean field of 0.1 MV/cm in the silicon and no mobile charge. At a depth of 2.5 nm the band edge then lies about 9 meV higher under an empty gap 10 nm wide than under the gate centre, and about 34 meV higher if the gap is 20 nm wide. The worked example leaves this out and gives the strain part alone.

Work functions and trapped charge also differ from place to place. To size such an offset, let the plane of the gate's lower face have the potential V₀ for |x| < a and zero elsewhere, and ignore differences in permittivity. At a distance d below it,

φ = (V₀/π){arctan[(x + a)/d] − arctan[(x − a)/d]}.

This is harmonic, vanishes far away, and tends to V₀ or zero on the plane as required. Below the centre, with d = 10 + 2.5 nm, φ = (2/π) arctan(30/12.5) V₀ = 0.75 V₀. An offset of 6.58/0.75 ≈ 8.8 mV would therefore match the depth of the strain well, though not its shape. Silicon has about three times the permittivity of the oxide, which lowers the fraction to 0.56 and raises the offset to about 12 mV. Strain can supply the well across the gate for an unintended dot, given electrons and a channel that is narrow along the gate. A stray offset of about 12 mV makes a well as deep, and one of only about 3 mV already holds an electron as firmly against escape to distant silicon. Finding such a dot therefore does not by itself show what made it.

The strain part is proportional to e. Within linear elasticity, a gate material that contracts like silicon and starts free of stress removes it, whatever the value of Ξd. The electrostatic part remains. The numerical output lists the profile at further points.

Calculated quantities

```
cooling from 300 K to 1 K
contraction: Al 4.1e-3, Si 0.2e-3, mismatch 3.9e-3
Grueneisen-Debye estimate for Al: 4.24e-3
gate width 60 nm, thickness 40 nm, oxide 10 nm
Si C11, C12, C44: 166, 64, 80 GPa
Young modulus, Poisson ratio: Al 70 GPa, 0.35; SiO2 72 GPa, 0.17
deformation potentials Xd, Xu: 1.1, 10.5 eV
masses m_t, m_l: 0.19, 0.92 electron masses
vertical field 0.1 MV/cm, mean depth 2.50 nm
tension of gate plus oxide at mid-gate: 1.36 N/m
inward pull on half of the silicon surface: 1.35 N/m
response factor b: 1.731
band coefficient of exx: -3.37 eV
band coefficient of szz: 69.9 meV/GPa
x (nm), exx (1e-4), szz (MPa), strain part, stress part, dE (meV)
   0   -5.47    -58.4    1.84   -4.08   -2.24
  10   -4.55    -53.5    1.54   -3.74   -2.20
  20   -2.39    -22.4    0.81   -1.57   -0.76
  25   -1.92     15.1    0.65    1.06    1.70
  30   -1.72     50.4    0.58    3.52    4.10
  35   -0.32     52.8    0.11    3.69    3.80
  40    1.17     34.8   -0.40    2.43    2.04
  50    1.78     11.4   -0.60    0.79    0.19
  60    1.41      4.4   -0.48    0.31   -0.17
  80    0.81      1.0   -0.27    0.07   -0.20
 120    0.35      0.1   -0.12    0.01   -0.11
full range of dE: 6.58 meV
deepest well: centre x = -5.5 nm, dE = -2.24 meV
well extends from -31.5 to 31.5 nm
escape energy 4.33 meV, well depth 6.58 meV
lowest level -1.51 meV, binding 5.85 meV
levels below escape: 3 (of at most 6 sought)
kT at 1 K: 0.086 meV; binding/kT = 67.8
WKB transmission per attempt, left and right: 0.0e+00, 0.0e+00
blanket metal film, largest dE: 3e-12 meV
effect of uniform oxide mismatch: 2e-14 meV
mesh change/range 2.1 %, Fourier error 0.3 %, local error 0.4 %
mean von Mises stress in gate: 282 MPa; rough yield stress 200 MPa
well depth if scaled down to yield: 4.66 meV
with Xd = -6 eV: well at |x| = 19.5 nm, depth 1.46 meV, dE(0) = 2.65 meV
coarse mesh, x along [100]: well at |x| = 5.5 nm, depth 6.51 meV
coarse mesh, x along [110]: well at |x| = 1.0 nm, depth 6.68 meV
coarse mesh, gate width 40 nm: well at |x| = 0.0 nm, depth 5.79 meV
coarse mesh, gate width 100 nm: well at |x| = 0.0 nm, depth 8.73 meV
largest strain splitting of x and z valleys: 5.7 meV
confinement splitting of these valleys: 26.0 meV
gate potential offset matching the well depth: 8.8 mV
```
